Conductance and capacitance dispersion of sparse, uniformly distributed border traps, part 2

A metal–oxide–semiconductor capacitor (n-type semiconductor, oxide of thickness t and permittivity ε) has border traps of uniform density N per volume and energy, which exchange electrons with the semiconductor by tunnelling. Depth x starts at the semiconductor interface. With Y the admittance per area, C* = Y/(jω) = C − jG/ω; G/ω is the loss.

The capture time is τ(x) = τ₀ exp(2κx), τ₀ = 1/(n_s σ v), with n_s the surface electron density, σ a cross section, v the thermal velocity and κ the wave-function decay constant. The probed depth has ωτ = 1. A layer dx contributes q²N F(jωτ)dx, with the kernel F(z) = ln(1 + z)/z. Part (b) tested F with 40 % of the potential dropped in the semiconductor and the capture coefficient modulated.

Under a common potential (the trap branch), with S = q²N/(2κ), G/ω = (π/2)S, dC/d ln ω = −S and N = 4κ(G/ω)/(πq²). With a = ωτ₀ and U = ωτ_max (deepest trap), part (d) gives

G/(ωS) ≈ π/2 − a/2 − (1 + ln U)/U.

Part (e) continues results from real b to jωτ₀, as F is analytic in the right half-plane and decays.

Part (g): with C*(x) between plane x and bulk, C_s the semiconductor capacitance and d = ε/C_s,

dC*/dx = −C*²/ε + q²N F(jωτ),  C*(0) = C_s.

For sparse traps, q²N x(x + d)/ε ≪ 1, the trap part at the gate is

c(t) = q²N ∫₀ᵗ w F dx,  w(x) = [(x + d)/(t + d)]².

The dropped term −c²/ε lowers the loss.

Example: Si/SiO₂ at 300 K and flat band, doping 10¹⁷ cm⁻³, σ = 10⁻¹⁵ cm², barrier 3.1 eV, tunnelling mass 0.42, t = 5 nm, N = 10¹⁸ cm⁻³ eV⁻¹, κ = 5.846 nm⁻¹, q²N = 16.02 nF/cm² per nm, S = 1.370 nF/cm², τ₀ = 10⁻⁹ s.

Part (h) seeks the terminal G/ω and −dC/d ln ω to first order in N: do flatness and the ratio π/2 survive? Its C* is the trap part c(t).

**Solution.** Use y = 2κx, and let primes denote d/dy. The weight is quadratic in y, so w″ is constant. Traps near the gate are far too slow to respond, so the upper limit may be infinite:

C*/S = ∫₀^∞ w(y) F(b eʸ) dy,  b = jωτ₀.

Treat b first as real, positive and small, and put ℓ = ln(1/b), v = y − ℓ. Let W be the integral of w from 0 to y, so that W′ = w and W(0) = 0. Integration by parts has no boundary terms, because W vanishes at y = 0 and F falls off exponentially in y at large y:

C*/S = −∫ W(ℓ + v)(dF/dv) dv,  F = F(eᵛ).

The lower limit is v = −ℓ. There dF/dv ≈ −eᵛ/2 is already small, and extending the limit to −∞ costs terms of order b. Physically, −dF/dv is a smooth step front of unit area, located near the depth where ωτ = 1.

W is cubic, so its Taylor series about ℓ ends at the third derivative:

C*/S = M₀W(ℓ) + M₁W′(ℓ) + M₂W″(ℓ) + M₃W‴(ℓ),

M_k = −(1/k!)∫vᵏ(dF/dv)dv.

These moments are the power-series coefficients of

M(s) = −∫eˢᵛ(dF/dv)dv.

For 0 < s < 1, integrate by parts and set z = eᵛ:

M(s) = s∫₀^∞ z^(s−2) ln(1 + z) dz.

A further integration by parts, whose boundary terms vanish for these s, gives

M(s) = [s/(1 − s)] ∫₀^∞ z^(s−1)/(1 + z) dz.

Call the last integral J. With z = eᵛ it is ∫eˢᵛ/(1 + eᵛ)dv along the real axis. Shifting the line up by 2πj multiplies the integral by exp(2πjs). Between the two lines lies one pole, at v = jπ, with residue −exp(jπs). Hence

J[1 − exp(2πjs)] = −2πj exp(jπs),  J = π/sin(πs).

Therefore

M(s) = [1/(1 − s)] πs/sin(πs) = (1 + s + s² + s³ + …)(1 + π²s²/6 + …).

The original integral for M(s) converges on both sides of s = 0, so this series supplies the moments:

M₀ = 1,  M₁ = 1,  M₂ = M₃ = 1 + π²/6.

With W′ = w, the result for real b is

C*/S = W(ℓ) + w(ℓ) + (1 + π²/6)[w′(ℓ) + w″].

As in part (e), it continues to b = jωτ₀. Then

ℓ = L − jπ/2,  L = ln(1/(ωτ₀)).

Expand about the real point L with α = π/2. Functions without an argument are taken at L:

W(ℓ) = W − jαw − α²w′/2 + jα³w″/6,

w(ℓ) = w − jαw′ − α²w″/2,

w′(ℓ) = w′ − jαw″.

The loss is minus the imaginary part:

G/(ωS) = α[w − α²w″/6 + w′ + (1 + π²/6)w″].

Since α²/6 = π²/24, and π²/6 − π²/24 = π²/8,

G/ω = (π/2)S[w + w′ + (1 + π²/8)w″].

The real part is

C/S = W − α²w′/2 + w − α²w″/2 + (1 + π²/6)(w′ + w″).

Because L falls by one when ln ω rises by one, −dC/d ln ω = dC/dL. The constant w″ terms drop out on differentiation:

−(1/S)dC/d ln ω = w − α²w″/2 + w′ + (1 + π²/6)w″.

With α²/2 = π²/8, and π²/6 − π²/8 = π²/24,

−dC/d ln ω = S[w + w′ + (1 + π²/24)w″].

For constant w both results return to those of the trap branch. In general the loss follows w at the probed depth and is not flat. Flatness at the terminals therefore needs

x_low + d ≈ x_high + d

in relative terms, where x_low and x_high are the depths probed at the lowest and highest frequency. A large d, which means a small semiconductor capacitance, helps as long as ωτ₀ stays small. Depletion and lower doping raise d but also lengthen τ₀, which moves the fast edge of part (d) into the measured range. In the example of part (i), the loss at 1 kHz over that at 1 MHz falls from 1.25 at flat band to 1.15 for a depletion band bending of 2.3 kT, but rises to 1.33 for 4.6 kT.

The ratio is less sensitive. The terms w and w′ are common to both results, and the difference begins with the curvature:

ratio = (π/2){1 + (π²/12)w″/[w + w′ + (1 + π²/24)w″]}.

Here w″/w = 2/[2κ(x + d)]². The ratio stays near π/2 whenever x + d is much longer than the tunnelling length 1/(2κ), even if w changes considerably over the measured range.

Numerical integration of the weighted response agreed with both formulas for the two cases of part (i), within relative corrections of order ωτ₀ plus 10⁻⁶.

### (i) Terminal response in two cases

Evaluate the example at flat band. Then set d = 0.5 nm and τ₀ = 10⁻¹¹ s, with t, N and κ held fixed, to represent a large semiconductor capacitance.

**Solution.** At flat band, with relative permittivities 11.7 for Si and 3.9 for SiO₂, the semiconductor capacitance is its permittivity divided by the Debye length, 12.93 nm. This gives C_s = 801.3 nF/cm² and d = 4.31 nm. Without traps the terminal capacitance is

ε/(t + d) = 3453/9.31 = 370.9 nF/cm²,

where ε = 3453 nF/cm² × nm is the oxide permittivity.

At 100 kHz the probed depth is 0.63 nm, so x + d = 4.94 nm and

w = (4.94/9.31)² = 0.282,

w′ = 2w/[2κ(x + d)] = 2 × 0.282/57.8 = 0.0098,

w″ = 2w/57.8² = 0.00017.

The first-order loss is

2.153 × (0.282 + 0.0098 + 0.0004) = 0.63 nF/cm².

The sparse criterion gives 16.02 × 0.63 × 4.94/3453 = 0.014. The full network equation, with the c² term retained, gives a loss 1.3 % below the first-order value. That is the sign expected from part (g). When the density was reduced to one tenth and then to one twentieth, the relative deviation halved to within the tested margin, as a correction proportional to N must.

The full network gives, at flat band:

f (Hz) | G/ω (nF/cm²) | −dC/d ln ω (nF/cm²) | ratio
10³ | 0.717 | 0.456 | 1.571
10⁴ | 0.667 | 0.425 | 1.571
10⁵ | 0.620 | 0.394 | 1.571
10⁶ | 0.573 | 0.365 | 1.569

For the large semiconductor capacitance it gives:

f (Hz) | G/ω (nF/cm²) | −dC/d ln ω (nF/cm²) | ratio
10³ | 0.285 | 0.181 | 1.575
10⁴ | 0.233 | 0.148 | 1.576
10⁵ | 0.185 | 0.117 | 1.578
10⁶ | 0.143 | 0.091 | 1.580

Over three decades the loss changes by a factor 1.25 at flat band and 1.99 in the second case. The ratio stays within 0.6 % of π/2 = 1.571 in both. In the second case it lies slightly above π/2, as the curvature term requires. At 1 kHz there, x + d = 1.92 nm and w″/w = 0.0040, and the formula of part (h) gives a relative excess of 0.3 %. At flat band and 1 MHz the ratio lies slightly below π/2, because the loss missing at the fast edge, of order ωτ₀/2, outweighs the curvature term.

The second case illustrates the potential divider. It keeps the nondegenerate kernel, so it is not a full model of accumulation, where the electron gas may be degenerate.

The weight matters for the extracted density. If the flat-band loss at 100 kHz were inserted into N = 4κ(G/ω)/(πq²) without correction, the result would be too small by the factor 0.620/2.153 = 0.29. Division by w + w′ + (1 + π²/8)w″ first removes most of this error. This requires t, C_s and κ, and also an estimate of τ₀, because τ₀ enters the probed depth. Here a tenfold error in τ₀ changes the extracted N by about 8 %. The 1.3 % due to finite density remains.

### (j) What a real capacitor adds

Estimate the effects left out, for the flat-band example, and judge which one limits the use of the result.

**Solution.** Consider first a resistance R, per unit area, in series with the capacitor. The measured admittance is

Y/(1 + RY) ≈ Y − RY².

With Y ≈ jωC, the second term is +Rω²C². It adds ωRC² to G/ω, and this false loss rises in proportion to ω. For an epitaxial wafer, with a 2 µm layer of the stated doping on a 0.5 mm substrate of 0.003 Ω cm, R is 1.68×10⁻⁴ Ω cm². The layer resistivity assumes a rough mobility of 700 cm²/Vs, and contacts are ignored. At 1 MHz

ωRC² = 6.283×10⁶ × 1.68×10⁻⁴ × (370.9×10⁻⁹)² F/cm² = 0.145 nF/cm²,

which is 25 % of the trap signal. A 0.5 mm wafer doped uniformly at 10¹⁷ cm⁻³ has R = 4.46×10⁻³ Ω cm² and gives 3.85 nF/cm², or 6.7 times the trap signal. At 100 kHz these contributions are ten times smaller, about 2 % and 62 % of the trap signal there. These values of R assume one-dimensional current flow, that is, a gate much wider than the wafer is thick. Under a small gate the current spreads and R per area is lower: for a gate of 100 µm diameter the shares at 1 MHz are about 4.5 % and 55 %.

For Y ≈ jωC the resistance changes C only at second order in R, so the slope of C changes far less than the loss. For the uniform wafer at 1 MHz the full expression raises the slope from 0.365 to 0.458 nF/cm², while the loss rises from 0.573 to 4.47 nF/cm². The resistance therefore spoils the ratio π/2 as well as the flatness.

Next come traps close to the gate, which exchange electrons with the metal. Their weight is the square of their distance from the gate divided by t + d, since the gate is now their reference. Suppose that the uniform density extends through the whole oxide, that κ is the same, and that the fastest exchange time with the metal is roughly 10⁻¹⁴ s. They then add 0.065 nF/cm² at 100 kHz, or 10.5 % of the semiconductor-side signal. The exchange time is a rough assumption, and the contribution disappears if there are no traps near the gate.

The other effects, for the same example, are smaller or change the parameters rather than the law:

- Interface traps of 10¹⁰ cm⁻² eV⁻¹, with the same σ, have a loss of their own equal to 0.2 % of the trap signal at 1 MHz. The figure is small because ωτ₀ ≪ 1; with a cross section a hundred times smaller it is roughly 15 %.
- Direct tunnelling to the gate contributes something of the order of 10⁻¹⁴ nF/cm² to G/ω at 1 kHz. Conduction by way of the traps is not included in this figure.
- An ac amplitude of 10 mV drives the traps probed at 100 kHz with 0.2 kT/q. In the nonlinear rate equation at ωτ = 2, with the potential share and capture modulation used for the test in part (b), this changes the loss by −0.4 %, relative to a drive of 0.01 kT/q. Almost all of this figure comes from the assumed capture modulation. With the share of this example, 0.87, the change at ωτ = 2 is −0.2 % without that modulation and −1.0 % with it. After integration over depth it stays below 0.5 % in size.
- The ac field is below 0.02 MV/cm, against a breakdown field of roughly 10 MV/cm.
- The electron density is 0.4 % of the effective density of states, so Boltzmann statistics are adequate.
- A tunnelling mass of 0.50 in place of 0.42 lowers S by 8 %. The responding traps lie near the Fermi level, 0.146 eV below the band edge, where the semiconductor has no band states, so their capture must be inelastic. If κ is taken at the trap energy, the higher barrier lowers S by 2 %. The uncertainty in the other direction is larger: a mass of 0.30 raises S by 18 %, and a two-band (Franz) dispersion with the mass 0.42 and a 9 eV gap raises it by 24 %. The probed depths of 0.4 to 1 nm are also so small that the barrier is not rectangular. A classical image force makes κ depend on depth, and the branch loss then rises by 1 to 2 % from 1 kHz to 1 MHz.
- At 400 K the longer Debye length raises d by 15 % and the terminal loss at 100 kHz by 12 %. Here τ₀ and κ are held fixed.

Set beside a real Si/SiO₂ capacitor, the oxide thickness, doping and barrier are ordinary, while N = 10¹⁸ cm⁻³ eV⁻¹ is high for a good thermal oxide. With N ten times smaller the trap signals shrink nearly tenfold, but the false loss from series resistance stays the same, so its relative weight grows nearly tenfold. The dispersion to be resolved is small even in the example: at 100 kHz the terminal capacitance falls by 0.394 × 2.303 = 0.91 nF/cm² per decade, which is about 0.2 % of 371 nF/cm².

Two assumptions are open to doubt in a real oxide. One is that depth alone sets the capture time. Capture by oxide defects often involves lattice relaxation and is thermally activated, which can spread τ at a given depth, so that a frequency no longer selects a single depth. The other is the uniformity of N. For a density that varies slowly over the length 1/(2κ), the leading term of part (h) holds with the product wN in place of w times a constant N. The loss then follows the local density: a density twice as large at the depth probed at 1 kHz as at that probed at 1 MHz would raise the loss at 1 kHz relative to that at 1 MHz by a further factor of about two, on top of the change in w. The slope of C would follow it, and the ratio would remain near π/2. A sloping G/ω with an intact ratio therefore points to a varying weight or density, within this model. A broken ratio points to a density that changes steeply or ends near the probed depth, to a frequency at which ωτ₀ is no longer small, or to something outside the model. For uniform N and τ₀ = 10⁻⁷ s, as in weak depletion, the ratio at 1 MHz is already 1.43. For the numbers used here series resistance is the first candidate to check.

The complete set of values is in the numerical output below.

Computed results

```
T 300 K, doping 1.0e+17 cm^-3, oxide 5.0 nm
N 1.0e+18 cm^-3 eV^-1, barrier 3.1 eV, mass 0.42
eps_r SiO2 3.9, Si 11.7; sigma 1e-15 cm2, v 1e+07 cm/s
kappa 5.846 1/nm, tau0 1.00e-09 s
q^2 N 16.022 nF/cm2 per nm, S 1.3704 nF/cm2
plateau S*pi/2 2.1526 nF/cm2, C drop per decade 3.1554 nF/cm2
Debye length 12.93 nm, C_s 801.3 nF/cm2, d 4.310 nm
terminal C without traps 370.9 nF/cm2
kernel at omega*tau=2: formula 0.55357-0.40236j, simulated 0.55357-0.40236j
trap branch: f (Hz), depth (nm), C, G/omega (nF/cm2)
  1e+03  1.024  17.7841  2.1526
  1e+04  0.828  14.6287  2.1525
  1e+05  0.631  11.4733  2.1521
  1e+06  0.434  8.3180  2.1483
N from 1e5 Hz plateau 9.9980e+17 cm^-3 eV^-1
edge test, traps to 1.5 nm, 1e4 Hz: G/(omega S) 1.56735, formula 1.56735
terminals, flat band: d 4.310 nm, tau0 1.0e-09 s
  f (Hz), G/omega, -dC/dln(omega) (nF/cm2), ratio
  1e+03  0.7166  0.4560  1.5714
  1e+04  0.6673  0.4246  1.5714
  1e+05  0.6196  0.3944  1.5713
  1e+06  0.5731  0.3652  1.5692
  G/omega at 1e3 Hz over 1e6 Hz: 1.250
terminals, large C_s: d 0.500 nm, tau0 1.0e-11 s
  f (Hz), G/omega, -dC/dln(omega) (nF/cm2), ratio
  1e+03  0.2854  0.1811  1.5754
  1e+04  0.2326  0.1476  1.5764
  1e+05  0.1852  0.1174  1.5779
  1e+06  0.1433  0.0907  1.5800
  G/omega at 1e3 Hz over 1e6 Hz: 1.992
pi/2 = 1.5708
neglected effects, flat band:
sparse number at 1e5 Hz 0.0145, density error of G -1.31 %
series R, epi wafer 1.68e-04 ohm cm2: G/omega at 1e6 Hz 0.1451 nF/cm2
series R, uniform wafer 4.46e-03 ohm cm2: 3.8539 nF/cm2
  as share of trap signal: 25.3 % and 672 %
gate-side traps (tau0 1e-14 s), 1e5 Hz: 0.0653 nF/cm2, 10.5 %
interface traps 1e+10 cm^-2 eV^-1, 1e6 Hz: 0.00108 nF/cm2, 0.19 %
tunnel leakage G/omega at 1e3 Hz 1.0e-14 nF/cm2
ac 10 mV: trap drive 0.205 kT/q, change of loss -0.401 %
ac field below 0.020 MV/cm (breakdown roughly 10)
degeneracy n/N_c 0.0036, E_c-E_F 0.146 eV
change of S: elastic barrier -2.3 %, mass 0.50 -8.3 %
400 K, through d only: terminal G/omega +11.7 %
```
